**Crossover of the interaction in a supported monolayer**

The program tests the estimate $r_*=r_0/\kappa$, where $r_0=2\pi\chi$ is the sheet screening length and $\kappa$ is the mean permittivity of the two surrounding half-spaces. It asserts that the sheet and slab responses agree with finite-difference solutions of Poisson's equation, and that the real-space energy agrees with a direct Hankel integral. It also asserts, on a grid of separations, that the force lies below both limiting laws and that its local exponent rises steadily between 1 and 2. For rough phosphorene values on a support of permittivity 4, the output gives $r_*=1.0$ nm, an energy of 0.43 eV and a force of 0.31 eV/nm. For charges in the mid-plane of a slab 0.5 nm thick that touches the support, that force changes by 5 percent, but the lowest exponent is 1.45, so the logarithmic law is only partly developed. For a static support permittivity of 20, again in direct contact, $r_*$ falls below the layer thickness and the sheet picture fails. For the support of permittivity 4, the output also sizes the effects of a gap under the layer and of in-plane anisotropy. Its figures for free carriers at 300 K are values of a linear, static, long-wavelength model, which is not reliable at separations near $r_*$.

## Verification by program

```python
"""Crossover of the interaction in a supported polarizable monolayer.

Result under test: with sheet screening length r0 = 2*pi*chi (Gaussian units)
and mean surrounding permittivity kappa = (eps1 + eps2)/2, the short-range
force e^2/(r0 r) and the long-range force e^2/(kappa r^2) meet at r* = r0/kappa.
Symbols: x = kappa r/r0; energy U = (e^2/r0) W(x);
force F = (e^2 kappa/r0^2) f(x); p = -d ln F / d ln r (1: log law, 2: Coulomb).
Lengths in nm, energies in eV. A slab of thickness d tests the thin-sheet limit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import jn_zeros, jv, sici, struve, y0

E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2 in eV nm
GL_X, GL_W = np.polynomial.legendre.leggauss(60)


def W(x):
    # substitution s = x*sinh(u) removes the narrow peak at small x
    top = np.arcsinh(45.0 / x)
    return quad(lambda u: np.exp(-x * np.sinh(u)), 0, top, epsabs=1e-12, limit=200)[0]


def f(x):
    top = np.arcsinh(45.0 / x)
    return quad(lambda u: np.sinh(u) * np.exp(-x * np.sinh(u)), 0, top,
                epsabs=1e-12, limit=200)[0]


def exponent(x):
    def weight(y):
        return np.exp(-y) * y / np.hypot(x, y)
    top = quad(lambda y: weight(y) * x**2 / (x**2 + y**2), 0, 45,
               points=[min(x, 40), 1.0], limit=300)[0]
    return 1 + top / quad(weight, 0, 45, points=[min(x, 40), 1.0], limit=300)[0]


def hankel(kernel, r, order):
    """Integral of kernel(q) J_order(q r) over q, summed between Bessel zeros."""
    edges = np.concatenate(([0.0], jn_zeros(order, 40) / r))
    half = np.diff(edges)[:, None] / 2
    q = edges[:-1, None] + half * (1 + GL_X)
    sums = np.cumsum(np.sum(half * GL_W * kernel(q) * jv(order, q * r), axis=1))[10:]
    while len(sums) > 1:                 # repeated averaging of alternating sums
        sums = (sums[1:] + sums[:-1]) / 2
    return sums[0]


def force_from_response(eps_of_q, r):
    return E2 * hankel(lambda q: q / eps_of_q(q), r, 1)


def poisson_response(q, h, eps_perp, eps_par, sheet_r0):
    """Effective permittivity 2 pi/(q phi) from a finite-difference solution."""
    n = int(round(16 / (q * h)))
    mid = (np.arange(-n, n) + 0.5) * h
    face, par = eps_perp(mid), eps_par(mid)
    diag = (face[1:] + face[:-1]) / h + h * q**2 * (par[1:] + par[:-1]) / 2
    diag[n - 1] += 2 * sheet_r0 * q**2   # 4 pi chi q^2 at the sheet
    band = np.zeros((3, 2 * n - 1))
    band[1] = diag
    band[0, 1:] = band[2, :-1] = -face[1:-1] / h
    source = np.zeros(2 * n - 1)
    source[n - 1] = 4 * np.pi
    return 2 * np.pi / (q * solve_banded((1, 1), band, source)[n - 1])


def slab_response(q, par, perp, d, eps1, eps2):
    b = np.sqrt(par * perp)
    t = np.tanh(q * d * np.sqrt(par / perp) / 2)
    return sum(b * (s + b * t) / (b + s * t) for s in (eps1, eps2)) / 2


def slab_images(r, par, perp, d, eps1, eps2):
    """Energy and force of two mid-plane charges in a slab, by image charges."""
    b, step = np.sqrt(par * perp), d * np.sqrt(par / perp)
    p1, p2 = (b - eps1) / (b + eps1), (b - eps2) / (b + eps2)
    r = np.asarray(r, dtype=float)
    energy, force = 1 / r, 1 / r**2
    for n in range(1, 200):
        c = 2 * (p1 * p2)**(n // 2) if n % 2 == 0 else (p1 + p2) * (p1 * p2)**(n // 2)
        dist = np.hypot(r, n * step)
        energy, force = energy + c / dist, force + c * r / dist**3
    return E2 * energy / b, E2 * force / b


def anisotropic_energy(r, kappa, rx, ry, axis):
    """Energy along an axis when the sheet length depends on direction."""
    def integrand(theta):
        length = rx * np.cos(theta)**2 + ry * np.sin(theta)**2
        z = kappa * r * (np.cos(theta) if axis == "x" else np.sin(theta)) / length
        si, ci = sici(z)
        return (-ci * np.cos(z) + (np.pi / 2 - si) * np.sin(z)) / length
    return E2 * 2 / np.pi * quad(integrand, 0, np.pi / 2, epsabs=1e-11, limit=300)[0]


# ---- rough inputs for monolayer phosphorus on a polar oxide ----
r0, d, eps_perp = 2.5, 0.5, 8.0
eps_top, eps_fast, eps_static = 1.0, 4.0, 20.0
eps_par = 2 * r0 / d + 1 / eps_perp      # slab matched to r0 in vacuum
kappa = (eps_top + eps_fast) / 2
r_star = r0 / kappa

# ---- tests: response of sheet and slab from the Poisson equation ----
for q in (0.3, 1.0, 3.0):
    for lower, upper in ((1.0, 4.0), (2.5, 2.5), (1.0, 20.0)):
        def outside(z):
            return np.where(z > 0, upper, lower)
        numeric = poisson_response(q, 0.01 / q, outside, outside, r0)
        assert abs(numeric / ((lower + upper) / 2 + r0 * q) - 1) < 2e-4
for support in (eps_fast, eps_static):
    def env(z, inside):
        return np.where(abs(z) < d / 2, inside, np.where(z > 0, eps_top, support))
    numeric = poisson_response(1.0, 0.01, lambda z: env(z, eps_perp),
                               lambda z: env(z, eps_par), 0.0)
    assert abs(numeric / slab_response(1.0, eps_par, eps_perp, d, eps_top, support) - 1) < 3e-4


def slab_length(support):
    return d / 2 * (eps_par - (eps_top**2 + support**2) / (2 * eps_perp))


for support in (1.0, eps_fast, eps_static):
    dq = 1e-5
    slope = (slab_response(dq, eps_par, eps_perp, d, eps_top, support)
             - (eps_top + support) / 2) / dq
    assert abs(slope - slab_length(support)) < 1e-3

# ---- tests: real-space energy, force, limits and exponent ----
for x in (0.2, 1.0, 4.0):
    assert abs(hankel(lambda k: 1 / (1 + k), x, 0) - W(x)) < 1e-6
    assert abs(np.pi / 2 * (struve(0, x) - y0(x)) - W(x)) < 1e-8
    step = 1e-3 * x
    assert abs((W(x - step) - W(x + step)) / (2 * step) / f(x) - 1) < 1e-5
    log_slope = -np.log(f(x * 1.001) / f(x / 1.001)) / (2 * np.log(1.001))
    assert abs(log_slope - exponent(x)) < 1e-5
assert abs(W(0.01) - (np.log(200) - np.euler_gamma + 0.01)) < 5e-4
assert abs(30 * W(30) - 1) < 2e-3
grid = np.geomspace(0.01, 30, 80)
f_grid = np.array([f(x) for x in grid])
assert np.all(f_grid < np.minimum(1 / grid, 1 / grid**2))
p_grid = np.array([exponent(x) for x in grid])
assert np.all(np.diff(p_grid) > 0) and p_grid[0] > 1 and p_grid[-1] < 2
fine = np.geomspace(0.01, 100, 4001)
energy_gap = 1 / fine - (np.log(2 / fine) - np.euler_gamma)
assert energy_gap.min() > 0 and abs(fine[np.argmin(energy_gap)] - 1) < 0.01
x_half = brentq(lambda x: exponent(x) - 1.5, 0.1, 10)
x_log = brentq(lambda x: x * f(x) - 0.9, 0.01, 1)
x_coulomb = brentq(lambda x: x**2 * f(x) - 0.9, 1, 20)
assert 0.5 < x_half < 2


def sheet_force(r, kap):
    return E2 * kap / r0**2 * f(kap * r / r0)


force_star = sheet_force(r_star, kappa)
assert abs(force_from_response(lambda q: kappa + r0 * q, r_star) / force_star - 1) < 1e-5

# ---- finite thickness ----
direct = E2 * hankel(lambda q: 1 / slab_response(q, eps_par, eps_perp, d, eps_top, eps_fast),
                     r_star, 0)
assert abs(direct / slab_images(r_star, eps_par, eps_perp, d, eps_top, eps_fast)[0] - 1) < 1e-5
r_grid = np.geomspace(0.02, 50, 3000)
cases = []
for support in (1.0, eps_fast, eps_static):
    kap = (eps_top + support) / 2
    slab_args = (eps_par, eps_perp, d, eps_top, support)
    ratio = float(slab_images(r0 / kap, *slab_args)[1]) / sheet_force(r0 / kap, kap)
    p_slab = -np.gradient(np.log(slab_images(r_grid, *slab_args)[1]), np.log(r_grid))
    low = np.argmin(p_slab)
    cases.append((support, kap, r0 / kap, slab_length(support), ratio, p_slab[low], r_grid[low]))
assert abs(cases[1][4] - 1) < 0.15       # sheet force is good at r* (fast support)
assert cases[2][4] > 1.5 and cases[2][5] > 1.5   # sheet picture fails (static support)
assert cases[0][5] < cases[1][5] < cases[2][5]   # support squeezes out the log law

# ---- extra vacuum gap between layer and support ----
gap = 0.3


def gap_response(q):
    t = np.tanh(q * gap)
    return (eps_top + (eps_fast + t) / (1 + eps_fast * t)) / 2 + r0 * q


def gap_exponent(r):
    return -np.log(force_from_response(gap_response, r * 1.01)
                   / force_from_response(gap_response, r / 1.01)) / (2 * np.log(1.01))


gap_ratio = force_from_response(gap_response, r_star) / force_star
r_half_gap = brentq(gap_exponent_shift := (lambda r: gap_exponent(r) - 1.5), 0.3, 6)

# ---- in-plane anisotropy of the polarizability ----
rx, ry = 1.1 * r0, 0.9 * r0
assert abs(anisotropic_energy(r_star, kappa, r0, r0, "x") / (E2 / r0 * W(1.0)) - 1) < 1e-6
aniso = {}
for axis in "xy":
    h = 0.01 * r_star
    slope = (anisotropic_energy(r_star - h, kappa, rx, ry, axis)
             - anisotropic_energy(r_star + h, kappa, rx, ry, axis)) / (2 * h)
    aniso[axis] = slope / force_star

# ---- free carriers at room temperature, long-wavelength screening ----
temperature, m_light, m_heavy = 300.0, 0.15, 1.1
kT = const.k * temperature / const.e
mass = np.sqrt(m_light * m_heavy)
dos = mass * const.m_e / (np.pi * const.hbar**2) * const.e * 1e-18   # 1/(eV nm^2)


def compressibility(n):
    return dos * (1 - np.exp(-n / (dos * kT)))


def carriers(mu):
    return quad(lambda en: dos / (1 + np.exp((en - mu) / kT)), 0, mu + 40 * kT,
                epsabs=1e-13)[0]


slope = (carriers(0.0201) - carriers(0.0199)) / 0.0002
assert abs(slope / compressibility(carriers(0.02)) - 1) < 1e-4
screened = []
for density in (1e10, 1e11, 1e12):
    s = 2 * np.pi * E2 * compressibility(density * 1e-14)
    ratio = force_from_response(lambda q: kappa + r0 * q + s / q, r_star) / force_star
    screened.append((density, s, ratio))
assert 1 > screened[0][2] > screened[1][2] > screened[2][2] > 0

# ---- printed results ----
print(f"e^2 = {E2:.4f} eV nm")
print(f"Rough inputs: r0 = {r0} nm, thickness d = {d} nm, eps_perp = {eps_perp}")
print(f"Slab in-plane permittivity matched to r0: {eps_par:.3f}")
print(f"Permittivity above {eps_top}, below: fast {eps_fast}, static {eps_static}")
print(f"Fast support: kappa = {kappa:.2f}, r* = r0/kappa = {r_star:.3f} nm"
      f" = {r_star * 10:.2f} angstrom")
print(f"Smallest difference of energy asymptotes (units e^2/r0): {energy_gap.min():.4f}")
print(f"At x = 1: W = {W(1.0):.4f}, f = {f(1.0):.4f}, exponent p = {exponent(1.0):.4f}")
print(f"p = 3/2 at x = {x_half:.3f}, r = {x_half * r_star:.3f} nm")
print(f"Log force law good to 10% below x = {x_log:.4f}, r = {x_log * r_star:.4f} nm")
print(f"Coulomb force law good to 10% above x = {x_coulomb:.3f},"
      f" r = {x_coulomb * r_star:.3f} nm")
print(f"Energy at r*: {E2 / r0 * W(1.0):.4f} eV; bare support Coulomb e^2/(kappa r*):"
      f" {E2 / (kappa * r_star):.4f} eV")
print(f"Force at r*: {force_star:.4f} eV/nm; field {10 * force_star:.3f} MV/cm")
print(f"Largest kappa with r* above d: {r0 / d:.2f};"
      f" support permittivity {2 * r0 / d - eps_top:.2f}")
print("Finite thickness, by support permittivity:")
for support, kap, rs, length, ratio, p_low, r_low in cases:
    print(f"  eps {support:4.1f}: kappa {kap:.2f}, r* {rs:.3f} nm, r*/d {rs / d:.2f},"
          f" slab screening length {length:.3f} nm")
    print(f"    slab/sheet force at r* {ratio:.3f}; lowest slab exponent"
          f" {p_low:.3f} at {r_low:.3f} nm")
print(f"Extra gap {gap} nm: force at r* times {gap_ratio:.3f};"
      f" p = 3/2 moves to {r_half_gap:.3f} nm")
print(f"Anisotropic sheet lengths {rx:.2f}, {ry:.2f} nm: force at r* times"
      f" {aniso['x']:.4f} (x), {aniso['y']:.4f} (y)")
print(f"Carriers: T = {temperature:.0f} K, kT = {kT:.5f} eV, masses {m_light}, {m_heavy},"
      f" mean {mass:.3f} m_e")
for density, s, ratio in screened:
    print(f"  density {density:.0e} cm^-2: screening term {s:.4f} nm^-1,"
          f" force at r* times {ratio:.3f}")
print("success")
```

Printed output:

```
e^2 = 1.4400 eV nm
Rough inputs: r0 = 2.5 nm, thickness d = 0.5 nm, eps_perp = 8.0
Slab in-plane permittivity matched to r0: 10.125
Permittivity above 1.0, below: fast 4.0, static 20.0
Fast support: kappa = 2.50, r* = r0/kappa = 1.000 nm = 10.00 angstrom
Smallest difference of energy asymptotes (units e^2/r0): 0.8841
At x = 1: W = 0.7546, f = 0.5389, exponent p = 1.4554
p = 3/2 at x = 1.182, r = 1.182 nm
Log force law good to 10% below x = 0.1203, r = 0.1203 nm
Coulomb force law good to 10% above x = 4.437, r = 4.437 nm
Energy at r*: 0.4346 eV; bare support Coulomb e^2/(kappa r*): 0.5760 eV
Force at r*: 0.3104 eV/nm; field 3.104 MV/cm
Largest kappa with r* above d: 5.00; support permittivity 9.00
Finite thickness, by support permittivity:
  eps  1.0: kappa 1.00, r* 2.500 nm, r*/d 5.00, slab screening length 2.500 nm
    slab/sheet force at r* 0.999; lowest slab exponent 1.236 at 0.730 nm
  eps  4.0: kappa 2.50, r* 1.000 nm, r*/d 2.00, slab screening length 2.266 nm
    slab/sheet force at r* 1.048; lowest slab exponent 1.446 at 0.674 nm
  eps 20.0: kappa 10.50, r* 0.238 nm, r*/d 0.48, slab screening length -3.734 nm
    slab/sheet force at r* 2.207; lowest slab exponent 1.902 at 0.447 nm
Extra gap 0.3 nm: force at r* times 1.251; p = 3/2 moves to 1.320 nm
Anisotropic sheet lengths 2.75, 2.25 nm: force at r* times 1.0280 (x), 0.9764 (y)
Carriers: T = 300 K, kT = 0.02585 eV, masses 0.15, 1.1, mean 0.406 m_e
  density 1e+10 cm^-2: screening term 0.0350 nm^-1, force at r* times 0.994
  density 1e+11 cm^-2: screening term 0.3460 nm^-1, force at r* times 0.950
  density 1e+12 cm^-2: screening term 3.1295 nm^-1, force at r* times 0.694
success
```
